## Least interleaving degree for clusters of upset cells

### Premises and conventions

Label the cells of an unbounded square array by integer pairs $(x,y)$, with $x$ the column and $y$ the row. Two cells are adjacent if they share an edge, so that one coordinate differs by 1 and the other is equal. A *cluster* is a finite set of cells that is connected through adjacent cells. The distance between two cells is

$$
d\big((x,y),(x',y')\big)=|x-x'|+|y-y'| .
$$

An interleaving scheme assigns to each cell one of $m$ labels, and $m$ is its *interleaving degree*. On a finite array each label names one code word, which consists of all cells carrying that label. A word may therefore take cells from several rows and columns. Each word belongs to a code that corrects one wrong bit. At most one cluster of upsets occurs between two successive corrections of the array.

The requirement for a given integer $t\ge 1$ is that every cluster of at most $t$ cells has all its cells in distinct words. Each word then holds at most one wrong bit, and the code restores it. The least degree that meets this requirement is to be shown to be

$$
m_{\min}(t)=\begin{cases} t^2/2, & t \text{ even},\\[2pt] (t^2+1)/2, & t\text{ odd}.\end{cases}
$$

The proof has three parts: the requirement is turned into a condition on distances, a lower bound is found by counting, and a labelling that reaches the bound is constructed.

### From clusters to distances

**Claim.** A labelling meets the requirement if and only if any two different cells with the same label are at distance at least $t$.

Suppose first that a cluster contains two cells at distance $d$. Since the cluster is connected, a path of adjacent cells without repetition joins them inside it. Each step of the path changes $|x-x'|+|y-y'|$ by 1, so the path has at least $d$ steps and at least $d+1$ cells. A cluster of at most $t$ cells therefore satisfies $d+1\le t$ for each pair of its cells. If equal labels occur only at distances of at least $t$, no such cluster contains an equal label twice.

Conversely, let two different cells at distance $d\le t-1$ have the same label. Go from the first to the second by $|x-x'|$ steps along the row and then $|y-y'|$ steps along the column. The cells visited form a cluster of $d+1\le t$ cells, and it contains the repeated label. The requirement is violated, which proves the claim.

It follows that if all pairs in a set $D$ of cells have distances of at most $t-1$, all cells of $D$ need different labels, so that $m\ge |D|$. The set $D$ may have more than $t$ cells. It need not be an upset cluster itself, because each of its pairs lies in some cluster of at most $t$ cells.

### The lower bound

**Odd $t=2r+1$, with $r\ge 0$.** Let $D$ be the set of cells at distance at most $r$ from the cell $(0,0)$. By the triangle inequality two cells of $D$ are at distance at most $r+r=t-1$. Row $y$, with $|y|\le r$, contributes the cells with $|x|\le r-|y|$, which are $2(r-|y|)+1$ in number. Taking the row $y=0$ separately and the rows $\pm y$ together gives

$$
|D|=(2r+1)+2\sum_{y=1}^{r}\big[2(r-y)+1\big].
$$

The terms of the sum are the odd numbers from $2r-1$ down to 1, and their sum is $r^2$. Hence

$$
|D|=2r^2+2r+1=\frac{(2r+1)^2+1}{2}=\frac{t^2+1}{2}.
$$

**Even $t=2r$, with $r\ge 1$.** Let $D$ be the set of cells at distance at most $r-1$ from at least one of the two adjacent cells $(0,0)$ and $(1,0)$. Go from one cell of $D$ to its nearer centre, from there to the nearer centre of the other cell, and then to that cell. The triangle inequality bounds the distance by

$$
(r-1)+1+(r-1)=2r-1=t-1 .
$$

In row $y$, with $|y|\le r-1$, the two centres contribute the intervals

$$
-(r-1-|y|)\le x\le r-1-|y|,\qquad
1-(r-1-|y|)\le x\le r-|y| .
$$

Their union is the set of all integers from $-(r-1-|y|)$ to $r-|y|$, which has $2(r-|y|)$ members. Summation over the rows gives

$$
|D|=2r+2\sum_{y=1}^{r-1}2(r-y)=2r+2r(r-1)=2r^2=\frac{t^2}{2}.
$$

In both cases $m\ge |D|$ is the stated value of $m_{\min}$ as a lower bound. No assumption about periodicity of the labelling has entered.

The bound also holds on a finite rectangular array that contains a translated copy of $D$. The path used in the converse above stays inside the rectangle spanned by its end cells, and hence inside the array.

### A linear labelling and its lattice

Take labels of the form

$$
\lambda(x,y)\equiv x+ky \pmod m ,
$$

with an integer $k$. Two cells have the same label exactly when their difference lies in

$$
L=\{(x,y)\in\mathbb Z^2:\; x+ky\equiv 0 \pmod m\}.
$$

The set $L$ is a lattice, and the cells of one label form a translated copy of it. Such a labelling is a lattice colouring. By the distance condition it meets the requirement if every nonzero vector of $L$ satisfies $|x|+|y|\ge t$.

Two facts make this check short.

1. The map $(x,y)\mapsto x+ky$ modulo $m$ takes all $m$ values, since $y=0$ and $x=0,\dots,m-1$ already give them. So $L$ has index $m$ in $\mathbb Z^2$. If two vectors of $L$ have determinant $\pm m$, they generate a sublattice that also has index $m$. This sublattice must be $L$, and the two vectors form a basis of $L$.
2. With $u=x+y$ and $v=y-x$,

$$
|x|+|y|=\max(|u|,|v|).
$$

If $x$ and $y$ have the same sign or one vanishes, $|u|=|x|+|y|$ and $|v|\le |x|+|y|$. If their signs are opposite, the roles of $u$ and $v$ are exchanged.

### Attaining the bound for even $t$

Let $t=2r$, $m=2r^2$ and $k=t-1=2r-1$. The vectors

$$
\mathbf a=(r,r),\qquad \mathbf b=(1-2r,1)
$$

belong to $L$, because

$$
r+(2r-1)r=2r^2=m,\qquad (1-2r)+(2r-1)=0 .
$$

Their determinant is

$$
r\cdot 1-r(1-2r)=2r^2=m ,
$$

so they form a basis of $L$. In the coordinates $(u,v)$ they become $(2r,0)$ and $(2-2r,2r)$. A general vector $p\mathbf a+q\mathbf b$ with integers $p,q$ therefore has

$$
u=2rp+(2-2r)q,\qquad v=2rq .
$$

If $q\ne0$, then $|v|\ge 2r=t$. If $q=0$ and $p\ne0$, then $|u|=2r|p|\ge t$. Every nonzero vector of $L$ thus has $|x|+|y|\ge t$. The labelling

$$
\lambda(x,y)\equiv x+(t-1)y \pmod{t^2/2}
$$

meets the requirement with $t^2/2$ labels, and the lower bound is attained.

### Attaining the bound for odd $t$

Let $t=2r+1$, $m=2r^2+2r+1$ and $k=t$. The vectors

$$
\mathbf a=(r+1,r),\qquad \mathbf b=(-r,r+1)
$$

belong to $L$, because

$$
(r+1)+(2r+1)r=m,\qquad -r+(2r+1)(r+1)=m .
$$

Their determinant is $(r+1)^2+r^2=m$, so they form a basis of $L$. In the coordinates $(u,v)$ they become $(t,-1)$ and $(1,t)$, and $p\mathbf a+q\mathbf b$ has

$$
u=pt+q,\qquad v=qt-p .
$$

The mixed terms cancel in the sum of squares:

$$
u^2+v^2=(p^2+q^2)(t^2+1).
$$

If $p^2+q^2=1$, one of $|u|,|v|$ equals $t$ and the other equals 1, so their maximum is $t$. If $p^2+q^2\ge2$, the larger of the two squares is at least half their sum, and

$$
\max(u^2,v^2)\ge \tfrac12(p^2+q^2)(t^2+1)\ge t^2+1>t^2 .
$$

Again every nonzero vector of $L$ has $|x|+|y|\ge t$. The labelling

$$
\lambda(x,y)\equiv x+ty \pmod{(t^2+1)/2}
$$

meets the requirement with $(t^2+1)/2$ labels. Together with the lower bound this proves the formula for $m_{\min}(t)$ for all integers $t\ge1$.

### Illustration: a FinFET SRAM array under grazing ions

Consider a model FinFET SRAM array designed for $t=$ 8. The least interleaving degree is

$$
m_{\min}=\frac{t^2}{2},
$$

which equals 32. The labelling is $\lambda\equiv x+7y$ modulo 32, and its lattice has the basis $(4,4)$, $(-7,1)$.

**Words.** Let the array have 8 rows and 288 columns. Any 32 consecutive cells of a row carry every label once, so each word has 9 cells in each row and 72 cells in all. A binary linear code corrects one error if the columns of its parity-check matrix are nonzero and distinct. With 7 check bits there are $2^7-1$, that is 127, nonzero columns to choose from, which suffices for 72 cells. Including the 7 unit columns gives the matrix full rank, and each word then stores 65 data bits. The set $D$ for this $t$ spans 7 rows and 8 columns and fits into the array, so fewer words cannot meet the requirement here.

If each word were confined to one row, $t$ consecutive cells of that row would need $t$ different words, and different rows would share none. The same array would then need at least 64 words.

**An ion track.** Let the cells have an assumed pitch of 200 nm along the row and an assumed pitch of 100 nm along the column. Let the fins occupy a layer of assumed height 50 nm. The ion moves on a straight line inclined by 5° to the array plane, and the projection of its path makes an angle of 40° with the row. The model lets an ion upset no cells other than those whose footprint it crosses within the fin layer.

For layer height $h$ and inclination $\theta$, the projected path length is $\ell=h/\tan\theta$, or 572 nm. With the azimuth $\varphi$ and the pitches $a_x,a_y$, its extents in units of the pitches are

$$
\ell_x=\frac{\ell\cos\varphi}{a_x},\qquad \ell_y=\frac{\ell\sin\varphi}{a_y},
$$

with the values 2.19 and 3.67. A closed interval of length $\ell_x$ contains at most $\lfloor \ell_x\rfloor+1$ integers, and this bounds the number of cell boundaries crossed along the row. The same holds for $\ell_y$. Each crossing adds one adjacent cell to the starting cell. A passage through a corner counts as two crossings, taken one after the other. The crossed cells therefore lie in a cluster whose size $N$ obeys

$$
N\le 1+(\lfloor \ell_x\rfloor+1)+(\lfloor \ell_y\rfloor+1).
$$

The right-hand side is 8, which equals the design value of $t$. For this direction, every entry point of the ion is covered. If some of the crossed cells do not flip, the upset cells are a subset of that cluster and still lie in distinct words.

For a specific track, measure positions in units of the pitches, so that cell $(x,y)$ extends from $x$ to $x+1$ and from $y$ to $y+1$. Let the track enter the layer at the position (0.9, 0.6). At the fraction $s$ of the path, the position is the entry position plus $s(\ell_x,\ell_y)$. Solving for each boundary gives the following sequence.

| Boundary crossed | Fraction $s$ | Cell entered | Label |
|---|---:|:---:|---:|
| start | 0 | (0, 0) | 0 |
| column boundary 1 | 0.0457 | (1, 0) | 1 |
| row boundary 1 | 0.109 | (1, 1) | 8 |
| row boundary 2 | 0.381 | (1, 2) | 15 |
| column boundary 2 | 0.503 | (2, 2) | 16 |
| row boundary 3 | 0.653 | (2, 3) | 23 |
| row boundary 4 | 0.926 | (2, 4) | 30 |
| column boundary 3 | 0.959 | (3, 4) | 31 |

The track crosses 8 cells, and their 8 labels are different. Even if all these cells flip, each affected word contains one wrong bit, and the single-error-correcting code restores the array. The least interleaving degree for the design value $t=$ 8 is **32 words**.